# Staircase Absorption of an Ideal Quantum Well: verification in Python

```python
"""Absorption staircase of an ideal quantum well.

Result under test, for in-plane polarized light crossing one well:
  A(w) = (pi*alpha/n_r) * (E_P/w) * sum_b S_b*mu_b
         * sum_nm |<f_n|g_bm>|^2 * Theta(w - E_bnm)
A: absorbed fraction; w: photon energy; alpha: fine-structure constant;
n_r: refractive index; E_P = 2 P^2/m0 with P the bulk momentum element;
b: heavy hole (hh) or light hole (lh); S_b: spin-summed strength / P^2;
mu_b: in-plane reduced mass / m0; f, g: electron and hole envelopes.
Hard walls give <f_n|g_m> = delta_nm.
Energies are in eV, lengths in nm, masses in m0 unless stated.
"""
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import struve, y1
from scipy.stats import cauchy

H2 = sc.hbar**2 / sc.m_e / sc.e * 1e18      # hbar^2/m0 in eV nm^2
KT = sc.k * 300.0 / sc.e

# Rough typical values for a GaAs well between AlGaAs barriers at 300 K
WIDTH, GAP, M_E = 10.0, 1.42, 0.067
GAMMA1, GAMMA2 = 7.0, 2.0                   # Luttinger parameters
E_P, INDEX, EPS = 25.0, 3.6, 13.0
BARRIER_E, BARRIER_H = 0.25, 0.13
FIELD = 0.005                               # V/nm
HWHM = 0.005                                # lifetime half width
MONOLAYER = 0.28
SHEET_DENSITY = 1e-3                        # electrons per nm^2

# ---- hole masses from the spherical Luttinger Hamiltonian
m_j = np.array([1.5, 0.5, -0.5, -1.5])
J_plus = np.diag(np.sqrt(3.75 - m_j[1:] * (m_j[1:] + 1)), 1)
JX, JZ = (J_plus + J_plus.T) / 2, np.diag(m_j)
inv_plane = GAMMA1 + 2.5 * GAMMA2 - 2 * GAMMA2 * np.diag(JX @ JX)
inv_normal = GAMMA1 + 2.5 * GAMMA2 - 2 * GAMMA2 * np.diag(JZ @ JZ)
M_PLANE = {"hh": 1 / inv_plane[0], "lh": 1 / inv_plane[1]}
M_NORMAL = {"hh": 1 / inv_normal[0], "lh": 1 / inv_normal[1]}
MU = {b: 1 / (1 / M_E + 1 / M_PLANE[b]) for b in M_PLANE}
MU_Z = {b: 1 / (1 / M_E + 1 / M_NORMAL[b]) for b in M_PLANE}

# ---- polarization strengths from projectors on p-like states with spin
L_op = np.zeros((3, 3, 3), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L_op[i, j, k], L_op[i, k, j] = -1j, 1j
S_op = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                 [[1, 0], [0, -1]]]) / 2
LS = sum(np.kron(L_op[i], S_op[i]) for i in range(3))
J_tot_z = np.kron(L_op[2], np.eye(2)) + np.kron(np.eye(3), S_op[2])
proj_hh = (J_tot_z @ J_tot_z - np.eye(6) / 4) / 2
proj_lh = (LS + np.eye(6)) / 1.5 - proj_hh
for proj in (proj_hh, proj_lh):
    assert np.allclose(proj @ proj, proj) and np.isclose(np.trace(proj), 2)


def strength(proj, axis):
    """Sum over both conduction spins of |e.p|^2 / P^2."""
    return np.trace(proj[2*axis:2*axis+2, 2*axis:2*axis+2]).real


S = {"hh": 1.0, "lh": 1.0 / 3.0}
assert np.isclose(strength(proj_hh, 0), S["hh"])
assert np.isclose(strength(proj_lh, 0), S["lh"])
assert np.isclose(strength(proj_hh, 2), 0)
assert np.isclose(strength(proj_lh, 2), 4 / 3)


# ---- derived formulas
def confinement(mass, n, width=WIDTH):
    return H2 * (np.pi * n / width)**2 / (2 * mass)


def edge(band, n, width=WIDTH):
    return GAP + confinement(MU_Z[band], n, width)


def joint_density(band):
    return MU[band] / (np.pi * H2)          # per eV nm^2, with spin


def step_height(band, photon):
    return np.pi * sc.alpha / INDEX * E_P / photon * S[band] * MU[band]


def absorbed(photon):
    return sum(step_height(b, photon) for b in S for n in range(1, 8)
               if photon > edge(b, n))


# ---- joint density: count vertical pairs in large periodic boxes
box = 1000.0
q = 2 * np.pi / box * np.arange(-90, 91)
k_sq = q[:, None]**2 + q[None, :]**2
pair_energy = H2 * k_sq / (2 * M_E) + H2 * k_sq / (2 * M_PLANE["hh"])
for low, high in [(0.0, 0.04), (0.04, 0.08)]:
    count = 2 * np.sum((pair_energy >= low) & (pair_energy < high))
    density = count / box**2 / (high - low)
    assert abs(density / joint_density("hh") - 1) < 0.02  # lattice noise


def bulk_density(excess):
    return (MU["hh"] * np.sqrt(2 * MU_Z["hh"] * excess)
            / (np.pi**2 * H2**1.5))


box3 = 200.0
q = 2 * np.pi / box3 * np.arange(-16, 17)
qx, qy, qz = np.meshgrid(q, q, q, indexing="ij")
energy3 = H2 / 2 * ((qx**2 + qy**2) * (1 / M_E + 1 / M_PLANE["hh"])
                    + qz**2 * (1 / M_E + 1 / M_NORMAL["hh"]))
count3 = 2 * np.sum(energy3 < 0.1) / box3**3
assert abs(count3 / quad(bulk_density, 0, 0.1)[0] - 1) < 0.03

# hh staircase per width lies below the bulk curve of an ellipsoidal band with
# the same two masses (not the Luttinger bulk) and touches it at the risers
levels = confinement(MU_Z["hh"], np.arange(1, 101))
excess_grid = np.linspace(levels[0], levels[98], 200001)
stairs = np.searchsorted(levels, excess_grid, side="right")
bulk_steps = bulk_density(excess_grid) * WIDTH / joint_density("hh")
deficit = bulk_steps - stairs
assert deficit.min() > -1e-6 and deficit.min() < 0.01
assert abs(deficit.mean() - 0.5) < 0.01
riser = bulk_density(levels[:5]) * WIDTH / joint_density("hh")
assert np.allclose(riser, np.arange(1, 6))


# ---- absorbed fraction: evolve driven pairs in real time under a pulse
def pulse_absorption(photon):
    duration = 2 * np.pi / 0.01             # in hbar/eV
    steps = 6400
    dt = duration / steps
    p_bulk = np.sqrt(sc.m_e * E_P * sc.e / 2)
    drive_hh = 0.08 / duration              # eV, weak
    vector_pot = drive_hh * sc.m_e / (p_bulk * np.sqrt(0.5))
    k = (np.arange(500) + 0.5) * 0.0015
    energies, weights, drives = [], [], []
    for b in S:
        for n in (1, 2, 3):
            gap_n = (GAP + confinement(M_E, n)
                     + confinement(M_NORMAL[b], n))
            energies.append(gap_n + H2 * k**2 / 2
                            * (1 / M_E + 1 / M_PLANE[b]))
            weights.append(2 * k * 0.0015 / (2 * np.pi))
            one_spin = strength(proj_hh if b == "hh" else proj_lh, 0) / 2
            drives.append(np.full(k.size, vector_pot * p_bulk / sc.m_e
                                  * np.sqrt(one_spin)))
    energies, weights, drives = map(np.concatenate,
                                    (energies, weights, drives))
    half_phase = np.exp(-0.5j * energies * dt)
    lower = np.ones(energies.size, complex)
    upper = np.zeros(energies.size, complex)
    for s in range(steps):
        t = (s + 0.5) * dt
        angle = (drives * np.cos(photon * t)
                 * np.sin(np.pi * t / duration)**2 * dt)
        co, si = np.cos(angle), np.sin(angle)
        upper = upper * half_phase
        lower, upper = co*lower - 1j*si*upper, co*upper - 1j*si*lower
        upper = upper * half_phase
    gained = np.sum(weights * energies * abs(upper)**2) * sc.e * 1e18
    omega = photon * sc.e / sc.hbar
    intensity = INDEX * sc.epsilon_0 * sc.c * (omega * vector_pot)**2 / 2
    fluence = intensity * 3 / 8 * duration * sc.hbar / sc.e
    return gained / fluence


pulse = {w: pulse_absorption(w) for w in (1.45, 1.60, 1.75)}
assert absorbed(1.45) == 0 and pulse[1.45] < 1e-3 * pulse[1.60]
for w in (1.60, 1.75):
    assert abs(pulse[w] / absorbed(w) - 1) < 0.01  # finite pulse bandwidth

# ---- envelopes on a grid: levels and overlap rules
dz = 0.02
z = (np.arange(-1000, 1000) + 0.5) * dz


def well_states(mass, barrier, slope=0.0, number=3):
    potential = np.where(abs(z) < WIDTH / 2, 0.0, barrier) + slope * z
    hop = H2 / (2 * mass * dz**2)
    return eigh_tridiagonal(potential + 2 * hop,
                            np.full(z.size - 1, -hop),
                            select="i", select_range=(0, number - 1))


def overlaps(electron, hole):
    return (electron[1].T @ hole[1])**2


hard = well_states(M_E, 1e4)[0]
assert np.allclose(hard, confinement(M_E, np.arange(1, 4)), rtol=0.01)
fin_e = well_states(M_E, BARRIER_E)
fin_hh = well_states(M_NORMAL["hh"], BARRIER_H)
fin_lh = well_states(M_NORMAL["lh"], BARRIER_H)
assert fin_e[0][1] < BARRIER_E and fin_hh[0][2] < BARRIER_H


def matching(energy):
    k_in = np.sqrt(2 * M_E * energy / H2)
    k_out = np.sqrt(2 * M_E * (BARRIER_E - energy) / H2)
    return (k_in * np.sin(k_in * WIDTH / 2)
            - k_out * np.cos(k_in * WIDTH / 2))


root = brentq(matching, 1e-6, confinement(M_E, 1))
assert abs(root - fin_e[0][0]) < 1e-4
ov_finite = overlaps(fin_e, fin_hh)
high_e = well_states(M_E, 20.0)
high_hh = well_states(M_NORMAL["hh"], 20.0)
ov_high = overlaps(high_e, high_hh)
assert np.all(np.diag(ov_high) > 0.995)
assert ov_high[0, 2] < 1e-3 and ov_high[0, 2] < ov_finite[0, 2]
assert ov_finite[0, 1] < 1e-12 and ov_high[0, 1] < 1e-12
ov_field = overlaps(well_states(M_E, 20.0, FIELD),
                    well_states(M_NORMAL["hh"], 20.0, -FIELD))
assert ov_field[0, 1] > 0.01
leak = np.sum(fin_e[1][abs(z) > WIDTH / 2, 0]**2)


# ---- excitons, in units of the bulk exciton Rydberg and radius
def coulomb_2d(energy, r_end):
    """Regular s wave of -laplacian - 2/r in two dimensions, R(0) = 1."""
    def rhs(r, y):
        return [y[1], -y[1] / r - (energy + 2 / r) * y[0],
                2 * np.pi * r * y[0]**2]
    r0 = 1e-6
    sol = solve_ivp(rhs, (r0, r_end), [1 - 2 * r0, -2.0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    return sol.y[:, -1]


def enhancement(energy):
    return 2 / (1 + np.exp(-2 * np.pi / np.sqrt(energy)))


for en in (10.0, 30.0):
    r_end = 100.0
    R, dR, _ = coulomb_2d(en, r_end)
    u = np.sqrt(r_end) * R
    du = R / (2 * np.sqrt(r_end)) + np.sqrt(r_end) * dR
    local_k = np.sqrt(en + 2 / r_end + 1 / (4 * r_end**2))
    measured = (2 / np.pi) / (local_k * u**2 + du**2 / local_k)
    assert abs(measured / enhancement(en) - 1) < 1e-3


def mean_inverse(s):
    """Integral of t exp(-2t)/sqrt(t^2+s^2) over t > 0."""
    return s * (np.pi / 2 * (struve(1, 2 * s) - y1(2 * s)) - 1)


direct = quad(lambda t: t * np.exp(-2*t) / np.hypot(t, 0.4), 0, 30)[0]
assert abs(direct - mean_inverse(0.4)) < 1e-7


def exciton(width):
    """Variational binding and radius, trial function exp(-rho/radius)."""
    xa, wa = np.polynomial.legendre.leggauss(60)
    xb, wb = np.polynomial.legendre.leggauss(61)
    weight = np.outer(wa * np.cos(np.pi * xa / 2)**2,
                      wb * np.cos(np.pi * xb / 2)**2)
    dist = abs(xa[:, None] - xb[None, :]) * width / 2

    def energy(radius):
        inv = 4 / radius * np.sum(weight * mean_inverse(dist / radius))
        return 1 / radius**2 - 2 * inv
    best = minimize_scalar(energy, bounds=(0.2, 2.0), method="bounded",
                           options={"xatol": 1e-8})
    return -best.fun, best.x


def line_area(radius):
    """Line area of exp(-rho/radius) divided by the free-pair step height.

    Exact in the strict 2D limit; too high for a well of finite width,
    where the softened attraction leaves no cusp at rho = 0.
    """
    return 8 / radius**2


flat_binding, flat_radius = exciton(1e-5)
assert abs(flat_binding - 4) < 1e-2
norm = coulomb_2d(-4.0, 5.0)[2]
free_density = 1 / (4 * np.pi)              # one spin, these units
assert abs((1 / norm) / free_density / line_area(flat_radius) - 1) < 0.01
rydberg = sc.value("Rydberg constant times hc in eV") * MU["hh"] / EPS**2
radius_bulk = sc.value("Bohr radius") * 1e9 * EPS / MU["hh"]
binding, radius = exciton(WIDTH / radius_bulk)
assert 1 < binding < 4


# ---- mixing of heavy and light holes in the hard-wall well
def hole_ground(k_plane, size=12):
    n = np.arange(1, size + 1)
    kz_sq = np.diag((np.pi * n / WIDTH)**2)
    a, b = np.meshgrid(n, n, indexing="ij")
    odd = (a + b) % 2 == 1
    deriv = np.where(odd, 4*a*b / (WIDTH * np.where(odd, a*a-b*b, 1)), 0)
    one = np.eye(size)
    ham = ((GAMMA1 + 2.5 * GAMMA2) / 2
           * np.kron(kz_sq + k_plane**2 * one, np.eye(4))
           - GAMMA2 * (k_plane**2 * np.kron(one, JX @ JX)
                       + np.kron(kz_sq, JZ @ JZ)
                       + k_plane * np.kron(-1j * deriv, JX@JZ + JZ@JX)))
    return H2 * np.linalg.eigvalsh(ham)[0]


element = quad(lambda x: 2 / WIDTH * np.sin(np.pi * x / WIDTH)
               * 2 * np.pi / WIDTH * np.cos(2 * np.pi * x / WIDTH),
               0, WIDTH)[0]
assert np.isclose(element, 4 * 1 * 2 / (WIDTH * (1 - 4)))
assert np.isclose(hole_ground(0.0), confinement(M_NORMAL["hh"], 1))
assert abs(hole_ground(0.3) - hole_ground(0.3, 24)) < 1e-4
half_k_sq = np.linspace(0, 0.12, 61)
mixed = np.array([H2 * x / M_E + hole_ground(np.sqrt(2 * x))
                  for x in half_k_sq])
mixed -= mixed[0]
density_ratio = H2 / np.gradient(mixed, half_k_sq, edge_order=2) / MU["hh"]
assert density_ratio[0] > 1


# ---- other neglected effects
def two_band(parabolic):
    coupling = np.sqrt(parabolic * GAP)
    return np.linalg.eigvalsh([[0, coupling], [coupling, -GAP]])[1]


e_1, e_2 = confinement(M_E, 1), confinement(M_E, 2)
rise = HWHM * (cauchy.ppf(0.9) - cauchy.ppf(0.1))
inside = quad(lambda x: HWHM / np.pi / (x*x + HWHM**2), -rise/2, rise/2)[0]
assert abs(inside - 0.8) < 1e-8
states_kt = M_E * KT / (np.pi * H2)
fermi = KT * np.log(np.expm1(SHEET_DENSITY / states_kt))
filled = quad(lambda e: M_E / (np.pi * H2) / (1 + np.exp((e-fermi)/KT)),
              0, 40 * KT)[0]
assert abs(filled / SHEET_DENSITY - 1) < 1e-6
filling = 1 / (1 + np.exp(-fermi / KT))
assert np.isclose(filling, 1 - np.exp(-SHEET_DENSITY / states_kt))

# ---- report
print(f"Well width {WIDTH:.1f} nm, gap {GAP:.2f} eV, index {INDEX:.1f}")
print(f"E_P {E_P:.1f} eV, dielectric constant {EPS:.1f}")
print(f"Luttinger gamma1 {GAMMA1:.1f}, gamma2 {GAMMA2:.1f}")
print(f"Electron mass {M_E:.3f} m0")
for b in S:
    print(f"{b}: mass normal {M_NORMAL[b]:.4f}, in plane "
          f"{M_PLANE[b]:.4f}, reduced in plane {MU[b]:.4f} m0")
    print(f"{b}: joint density {joint_density(b)*1e14:.3e} /(eV cm2)")
    print(f"{b}: confinement n=1 {confinement(M_NORMAL[b],1)*1e3:.1f} meV")
print(f"Electron confinement n=1 {e_1*1e3:.1f}, n=2 {e_2*1e3:.1f} meV")
for b, n in [("hh", 1), ("lh", 1), ("hh", 2), ("lh", 2)]:
    print(f"Edge {b}{n}: {edge(b,n):.4f} eV, step there "
          f"{100*step_height(b,edge(b,n)):.3f} %")
for w in (1.45, 1.50, 1.60, 1.68, 1.75):
    print(f"Absorbed at {w:.2f} eV: {100*absorbed(w):.3f} %, "
          f"times photon energy {1e3*w*absorbed(w):.3f} meV")
for w in pulse:
    print(f"Pulse simulation at {w:.2f} eV: {100*pulse[w]:.4f} %")
print(f"Absorbed/width at 1.60 eV: {absorbed(1.6)/WIDTH*1e7:.0f} /cm")
print(f"Mean deficit to ellipsoidal bulk curve: {deficit.mean():.3f} steps")
print(f"Barriers: electron {BARRIER_E:.2f} eV, hole {BARRIER_H:.2f} eV")
print(f"Finite well e1 {fin_e[0][0]*1e3:.1f}, e2 {fin_e[0][1]*1e3:.1f} meV")
print(f"Finite well hh1 {fin_hh[0][0]*1e3:.1f}, hh2 "
      f"{fin_hh[0][1]*1e3:.1f}, lh1 {fin_lh[0][0]*1e3:.1f} meV")
print(f"Finite well edges hh1 {GAP+fin_e[0][0]+fin_hh[0][0]:.4f}, lh1 "
      f"{GAP+fin_e[0][0]+fin_lh[0][0]:.4f}, hh2 "
      f"{GAP+fin_e[0][1]+fin_hh[0][1]:.4f} eV")
print(f"Electron e1 probability in barriers: {100*leak:.1f} %")
print(f"Finite well squared overlaps e1-hh1 {ov_finite[0,0]:.4f}, "
      f"e2-hh2 {ov_finite[1,1]:.4f}, e1-hh3 {ov_finite[0,2]:.4f}")
print(f"20 eV barriers: squared overlap e1-hh3 {ov_high[0,2]:.1e}")
print(f"Field {FIELD*10:.3f} MV/cm, 20 eV barriers: squared overlaps "
      f"e1-hh1 {ov_field[0,0]:.3f}, e1-hh2 {ov_field[0,1]:.3f}")
print(f"Bulk exciton Rydberg {rydberg*1e3:.2f} meV, radius "
      f"{radius_bulk:.1f} nm")
print(f"Well exciton binding {binding*rydberg*1e3:.1f} meV, trial radius "
      f"{radius*radius_bulk:.1f} nm")
print(f"Strict 2D exciton binding {flat_binding*rydberg*1e3:.1f} meV")
print(f"Exciton line area / hh1 step (trial function, overestimate): "
      f"{line_area(radius)*rydberg*1e3:.0f} meV of tread")
print(f"Strict 2D continuum enhancement of hh1 at 1.60 eV (less in well): "
      f"{enhancement((1.6-edge('hh',1))/rydberg):.2f}")
for ex in (0.0, 0.02, 0.05):
    print(f"Mixed/unmixed hh1 joint density {ex*1e3:.0f} meV above edge: "
          f"{np.interp(ex,mixed,density_ratio):.3f}")
print(f"Two-band nonparabolic shift e1 {(two_band(e_1)-e_1)*1e3:.1f}, "
      f"e2 {(two_band(e_2)-e_2)*1e3:.1f} meV")
print(f"Half width {HWHM*1e3:.1f} meV: 10-90 % rise {rise*1e3:.1f} meV")
print(f"Spacing of hh1 and lh1 edges: "
      f"{(edge('lh',1)-edge('hh',1))*1e3:.1f} meV")
print(f"Width less by {MONOLAYER:.2f} nm: hh1 edge up "
      f"{(edge('hh',1,WIDTH-MONOLAYER)-edge('hh',1))*1e3:.1f}, hh2 up "
      f"{(edge('hh',2,WIDTH-MONOLAYER)-edge('hh',2))*1e3:.1f} meV")
print(f"kT at 300 K: {KT*1e3:.1f} meV")
print(f"Electron filling at subband edge for {SHEET_DENSITY*1e14:.1e} "
      f"/cm2: {100*filling:.1f} %")
print("all assertions hold")
```

Output:

```
Well width 10.0 nm, gap 1.42 eV, index 3.6
E_P 25.0 eV, dielectric constant 13.0
Luttinger gamma1 7.0, gamma2 2.0
Electron mass 0.067 m0
hh: mass normal 0.3333, in plane 0.1111, reduced in plane 0.0418 m0
hh: joint density 1.746e+13 /(eV cm2)
hh: confinement n=1 11.3 meV
lh: mass normal 0.0909, in plane 0.2000, reduced in plane 0.0502 m0
lh: joint density 2.096e+13 /(eV cm2)
lh: confinement n=1 41.4 meV
Electron confinement n=1 56.1, n=2 224.5 meV
Edge hh1: 1.4874 eV, step there 0.447 %
Edge lh1: 1.5175 eV, step there 0.176 %
Edge hh2: 1.6896 eV, step there 0.394 %
Edge lh2: 1.8099 eV, step there 0.147 %
Absorbed at 1.45 eV: 0.000 %, times photon energy 0.000 meV
Absorbed at 1.50 eV: 0.444 %, times photon energy 6.654 meV
Absorbed at 1.60 eV: 0.582 %, times photon energy 9.318 meV
Absorbed at 1.68 eV: 0.555 %, times photon energy 9.318 meV
Absorbed at 1.75 eV: 0.913 %, times photon energy 15.972 meV
Pulse simulation at 1.45 eV: 0.0000 %
Pulse simulation at 1.60 eV: 0.5823 %
Pulse simulation at 1.75 eV: 0.9125 %
Absorbed/width at 1.60 eV: 5823 /cm
Mean deficit to ellipsoidal bulk curve: 0.502 steps
Barriers: electron 0.25 eV, hole 0.13 eV
Finite well e1 32.8, e2 125.9 meV
Finite well hh1 8.0, hh2 31.5, lh1 22.0 meV
Finite well edges hh1 1.4607, lh1 1.4748, hh2 1.5774 eV
Electron e1 probability in barriers: 3.2 %
Finite well squared overlaps e1-hh1 0.9891, e2-hh2 0.9460, e1-hh3 0.0059
20 eV barriers: squared overlap e1-hh3 1.8e-04
Field 0.050 MV/cm, 20 eV barriers: squared overlaps e1-hh1 0.900, e1-hh2 0.097
Bulk exciton Rydberg 3.36 meV, radius 16.5 nm
Well exciton binding 8.2 meV, trial radius 12.6 nm
Strict 2D exciton binding 13.5 meV
Exciton line area / hh1 step (trial function, overestimate): 46 meV of tread
Strict 2D continuum enhancement of hh1 at 1.60 eV (less in well): 1.50
Mixed/unmixed hh1 joint density 0 meV above edge: 1.038
Mixed/unmixed hh1 joint density 20 meV above edge: 1.085
Mixed/unmixed hh1 joint density 50 meV above edge: 1.213
Two-band nonparabolic shift e1 -2.1, e2 -27.4 meV
Half width 5.0 meV: 10-90 % rise 30.8 meV
Spacing of hh1 and lh1 edges: 30.1 meV
Width less by 0.28 nm: hh1 edge up 3.9, hh2 up 15.8 meV
kT at 300 K: 25.9 meV
Electron filling at subband edge for 1.0e+11 /cm2: 12.9 %
all assertions hold
```
